# Reaction-Path Degeneracy from Symmetry Numbers and Optical Isomer Counts: a program that tests the result

```python
# Result under test: the number of equivalent saddles per reactant is
#   L = (n_ts / sigma_ts) * product over reactants of (sigma / n),
# sigma = rotational symmetry number, n = number of optical isomers (1 or 2).
# The saddle is taken WITH its direction of crossing: operations exchanging
# reactants and products are excluded. Two independent checks are made:
# explicit listing of labelled structures, and a full classical flux integral.
import itertools
import math
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.constants import k as KB, h as PLANCK, c as LIGHT, e as QE
from scipy.constants import physical_constants

AMU = physical_constants["atomic mass constant"][0]


def vec(r, theta, phi):
    """Cartesian vector from length and polar angles in degrees."""
    t, p = math.radians(theta), math.radians(phi)
    return r * np.array([math.sin(t) * math.cos(p),
                         math.sin(t) * math.sin(p), math.cos(t)])


def like_permutations(symbols):
    """All permutations that exchange only nuclei of the same element."""
    groups = [[i for i, s in enumerate(symbols) if s == el]
              for el in sorted(set(symbols))]
    for choice in itertools.product(*[itertools.permutations(g)
                                      for g in groups]):
        p = [0] * len(symbols)
        for g, images in zip(groups, choice):
            for i, j in zip(g, images):
                p[i] = j
        yield p


def symmetry(symbols, x):
    """Symmetry number and isomer count from a search over rotations."""
    x = np.array(x, float)
    x = x - x.mean(axis=0)
    proper, achiral = 0, False
    for p in like_permutations(symbols):
        u, s, vt = np.linalg.svd(x.T @ x[p])
        d = np.sign(np.linalg.det(u @ vt))
        base = 2 * np.sum(x * x) - 2 * (s[0] + s[1])
        proper += int(base - 2 * d * s[2] < 1e-8)
        achiral = achiral or (base + 2 * d * s[2] < 1e-8)
    return proper, (1 if achiral else 2)


def signature(labels, x):
    """Rotation-invariant fingerprint of a labelled structure."""
    order = np.argsort(labels)
    x = np.array(x, float)[order]
    n = len(x)
    values = [np.linalg.norm(x[i] - x[j])
              for i, j in itertools.combinations(range(n), 2)]
    values += [np.dot(x[j] - x[i], np.cross(x[k] - x[i], x[l] - x[i]))
               for i, j, k, l in itertools.combinations(range(n), 4)]
    ints = tuple(int(round(1000 * v)) for v in values)
    return tuple(sorted(labels)), ints


def count_versions(symbols, x, fragments):
    """List labelled saddles and the labelled reactants they belong to."""
    attached = {}
    for p in like_permutations(symbols):
        for mirror in (1, -1):
            m = np.array([1, 1, mirror])
            saddle = signature(p, x * m)
            reactant = tuple(sorted(
                signature([p[i] for i in idx], np.array(y) * m)
                for idx, y in fragments))
            attached.setdefault(reactant, set()).add(saddle)
    numbers = {len(s) for s in attached.values()}
    assert len(numbers) == 1
    all_saddles = set().union(*attached.values())
    return numbers.pop(), len(all_saddles), len(attached)


O = np.zeros(3)
TET = math.degrees(math.acos(-1 / 3))
atom = [O]
# methane: C, transferred H, incoming H, three spectators
x_ch5 = [O, vec(1.4, 0, 0), vec(2.3, 0, 0)] + [
    vec(1.09, 104, a) for a in (0, 120, 240)]
ch4 = [O, vec(1.09, 0, 0)] + [vec(1.09, TET, a) for a in (0, 120, 240)]
ch3 = [O] + [vec(1.08, 90, a) for a in (0, 120, 240)]
h2 = [O, vec(0.74, 0, 0)]
# halomethane: C, transferred H, incoming H, spectator H, F, Cl
hal = [(1.09, 0), (1.36, 120), (1.76, 240)]
x_hal = [O, vec(1.35, 0, 0), vec(2.2, 0, 0)] + [
    vec(r, 107, a) for r, a in hal]
m_hal = [O, vec(1.09, 0, 0)] + [vec(r, TET, a) for r, a in hal]
# peroxide: O, O, transferred H, other H, incoming H
o1, o2 = np.array([0, 0, -0.73]), np.array([0, 0, 0.73])
far_h = o2 + vec(0.97, 80, -57.5)
x_per = [o1, o2, o1 + vec(1.2, 100, 57.5), far_h, o1 + vec(2.0, 100, 57.5)]
m_per = [o1, o2, o1 + vec(0.97, 100, 57.5), far_h]
# hydroxyl + water: O, H, transferred H, O, H (twisted, twofold axis)
oa, ob = np.array([0, 0, -1.15]), np.array([0, 0, 1.15])
x_wat = [oa, oa + vec(0.97, 100, -35), O, ob, ob + vec(0.97, 80, 35)]
m_oh = [O, vec(0.97, 0, 0)]
m_wat = [vec(0.96, 180, 0), O, vec(0.96, 180 - 104.5, 35)]

# name, elements, saddle, (moving atom, atom it approaches), reactants
reactions = [
    ("H + CH4", "CHHHHH", x_ch5, (1, 0),
     [([0, 1, 3, 4, 5], ch4), ([2], atom)]),
    ("CH3 + H2", "CHHHHH", x_ch5, (1, 2),
     [([0, 3, 4, 5], ch3), ([1, 2], h2)]),
    ("H + H2", "HHH", [vec(0.93, 180, 0), O, vec(0.93, 0, 0)], (1, 2),
     [([0], atom), ([1, 2], h2)]),
    ("H + CH2FCl", ["C", "H", "H", "H", "F", "Cl"], x_hal, (1, 0),
     [([0, 1, 3, 4, 5], m_hal), ([2], atom)]),
    ("H + H2O2", "OOHHH", x_per, (2, 0),
     [([0, 1, 2, 3], m_per), ([4], atom)]),
    ("OH + H2O", "OHHOH", x_wat, (2, 3),
     [([0, 1], m_oh), ([2, 3, 4], m_wat)]),
]

print("Symmetry numbers s, isomer counts n (dimensionless)")
degeneracy = {}
for name, symbols, saddle, (mover, target), fragments in reactions:
    saddle = np.array(saddle, float)
    s_bare, n_bare = symmetry(symbols, saddle)
    # a small shift toward reactants records the direction of crossing
    directed = saddle.copy()
    step = saddle[target] - saddle[mover]
    directed[mover] += 0.05 * step / np.linalg.norm(step)
    s_ts, n_ts = symmetry(symbols, directed)
    frag = [symmetry([symbols[i] for i in idx], y) for idx, y in fragments]
    s_r = math.prod(f[0] for f in frag)
    n_r = math.prod(f[1] for f in frag)
    rule = n_ts * s_r / (s_ts * n_r)
    bare_rule = n_bare * s_r / (s_bare * n_r)
    counted, m_ts, m_r = count_versions(symbols, directed, fragments)
    labelings = sum(1 for _ in like_permutations(symbols))
    assert abs(rule - counted) < 1e-12
    assert m_ts * s_ts == n_ts * labelings
    assert m_r * s_r == n_r * labelings
    degeneracy[name] = rule
    print(f"{name}: reactants s={s_r} n={n_r}; directed saddle "
          f"s={s_ts} n={n_ts}")
    print(f"  bare saddle s={s_bare} n={n_bare}, rule with it {bare_rule:g}")
    print(f"  labelled saddles {m_ts}, reactants {m_r}; "
          f"counted L={counted}, rule L={rule:g}")

# Model exchange X + X2: energies in eV, lengths in angstrom, masses in u.
DEPTH, ALPHA, R_EQ, SATO, MASS = 4.5, 1.9, 0.75, 0.15, 1.0


def potential(r1, r2, r3):
    """London-Eyring-Polanyi-Sato energy above separated X + X2."""
    q_sum, js = 0.0, []
    for r in (r1, r2, r3):
        w = np.exp(-ALPHA * (r - R_EQ))
        singlet = DEPTH * (w * w - 2 * w) * (1 + SATO)
        triplet = 0.5 * DEPTH * (w * w + 2 * w) * (1 - SATO)
        q_sum = q_sum + 0.5 * (singlet + triplet)
        js.append(0.5 * (singlet - triplet))
    a, b, c = js
    root = np.sqrt(0.5 * ((a - b)**2 + (b - c)**2 + (c - a)**2))
    return (q_sum - root) / (1 + SATO) + DEPTH


def energy_cartesian(flat):
    a, b, c = flat.reshape(3, 3)
    return potential(np.linalg.norm(a - b), np.linalg.norm(b - c),
                     np.linalg.norm(a - c))


best = minimize_scalar(lambda r: potential(r, r, 2 * r), bounds=(0.8, 1.2),
                       method="bounded", options={"xatol": 1e-10})
r_ts, barrier = best.x, best.fun
x0 = np.array([0, 0, -r_ts, 0, 0, 0, 0, 0, r_ts])
delta, unit = 1e-3, np.eye(9)
hessian = np.zeros((9, 9))
for i in range(9):
    for j in range(9):
        hessian[i, j] = sum(
            si * sj * energy_cartesian(x0 + delta * (si * unit[i]
                                                     + sj * unit[j]))
            for si in (1, -1) for sj in (1, -1)) / (4 * delta**2)
eigen = np.linalg.eigvalsh(hessian)
assert eigen[0] < -0.1 and np.max(np.abs(eigen[1:6])) < 1e-3
assert eigen[6] > 0.01
to_si = QE / 1e-20 / (MASS * AMU)
nu = np.sqrt(eigen[6:] * to_si) / (2 * math.pi)
nu_imag = math.sqrt(-eigen[0] * to_si) / (2 * math.pi)
nu_r = math.sqrt(4 * DEPTH * ALPHA**2 * to_si) / (2 * math.pi)
inertia_ratio = 2 * r_ts**2 / (0.5 * R_EQ**2)


def one_saddle_factors(temp):
    """Partition-function factors without any symmetry number (SI)."""
    kt, m = KB * temp, MASS * AMU
    trans = (1.5 / m * PLANCK**2 / (2 * math.pi * kt))**1.5
    vib = np.prod(kt / (PLANCK * nu)) / (kt / (PLANCK * nu_r))
    return kt / PLANCK, trans, inertia_ratio, vib


def one_saddle_prefactor(temp):
    return math.prod(one_saddle_factors(temp)) * 1e6


nodes_r, weights_r = np.polynomial.legendre.leggauss(300)
r = (1.05 + 0.55 * nodes_r)[:, None]
w_r = (0.55 * weights_r)[:, None]
cosg, w_c = np.polynomial.legendre.leggauss(600)
cosg, w_c = cosg[None, :], w_c[None, :]


def flux_prefactor(temp):
    """Flux over the whole surface around one labelled reactant X + X2,
    where the nearer new distance equals the old bond length.
    The factor exp(-barrier/kT) is removed; result in cm^3/s."""
    kt = KB * temp / QE
    ac = np.abs(cosg)
    big_r = r * (ac + np.sqrt(ac**2 + 3)) / 2
    far = np.sqrt(big_r**2 + r**2 / 4 + big_r * r * ac)
    slope = (big_r - r * ac / 2) / r
    cos_bond = 1 - far**2 / (2 * r**2)
    weight = np.exp(-(potential(r, r, far) - barrier) / kt)
    top = np.sum(w_r * w_c * 4 * math.pi * r**2 * 2 * math.pi * big_r**2
                 / slope * np.sqrt(4 - 2 * cos_bond) * weight)
    morse = DEPTH * (1 - np.exp(-ALPHA * (r - R_EQ)))**2
    bottom = np.sum(w_r * 4 * math.pi * r**2 * np.exp(-morse / kt))
    speed = math.sqrt(KB * temp / (2 * math.pi * MASS * AMU))
    return speed * top / bottom * 1e-14


print("Model X + X2 on a LEPS surface")
print(f"well depth {DEPTH} eV, Morse range {ALPHA} 1/angstrom")
print(f"bond length {R_EQ} angstrom, Sato parameter {SATO}")
print(f"atomic mass {MASS} u")
print(f"saddle bond length {r_ts:.4f} angstrom, barrier {barrier:.4f} eV")
wn = nu / (100 * LIGHT)
print(f"saddle bends {wn[0]:.1f}, {wn[1]:.1f} cm^-1")
print(f"saddle symmetric stretch {wn[2]:.1f} cm^-1")
print(f"saddle imaginary frequency {nu_imag / (100 * LIGHT):.1f} i cm^-1")
print(f"X2 frequency {nu_r / (100 * LIGHT):.1f} cm^-1")

ratios = {}
for temp in (300, 100, 50, 25):
    ratios[temp] = flux_prefactor(temp) / one_saddle_prefactor(temp)
    print(f"T={temp} K: full flux / one-saddle rate = {ratios[temp]:.4f}")
limit = 2 * ratios[25] - ratios[50]
print(f"linear extrapolation to T=0: {limit:.4f}")
L = degeneracy["H + H2"]
# the remaining difference is anharmonic and vanishes with temperature
assert abs(ratios[25] - L) < 0.05
assert abs(limit - L) < 0.01
assert abs(ratios[25] - L) < abs(ratios[100] - L)

T = 300.0
freq, trans, rot, vib = one_saddle_factors(T)
boltz = math.exp(-barrier * QE / (KB * T))
k_one = one_saddle_prefactor(T) * boltz
k_flux = flux_prefactor(T) * boltz
print(f"At {T:.0f} K: kT/h = {freq:.4e} s^-1")
print(f"translational ratio {trans:.4e} m^3")
print(f"rotational ratio {rot:.4f}, vibrational ratio {vib:.4f}")
print(f"Boltzmann factor {boltz:.4e}")
print(f"one-saddle rate constant {k_one:.4e} cm^3/s")
print(f"times L={L:g}: {L * k_one:.4e} cm^3/s")
print(f"full flux integral: {k_flux:.4e} cm^3/s")
print("tests ok")
```

It prints:

```
Symmetry numbers s, isomer counts n (dimensionless)
H + CH4: reactants s=12 n=1; directed saddle s=3 n=1
  bare saddle s=3 n=1, rule with it 4
  labelled saddles 40, reactants 10; counted L=4, rule L=4
CH3 + H2: reactants s=12 n=1; directed saddle s=3 n=1
  bare saddle s=3 n=1, rule with it 4
  labelled saddles 40, reactants 10; counted L=4, rule L=4
H + H2: reactants s=2 n=1; directed saddle s=1 n=1
  bare saddle s=2 n=1, rule with it 1
  labelled saddles 6, reactants 3; counted L=2, rule L=2
H + CH2FCl: reactants s=1 n=1; directed saddle s=1 n=2
  bare saddle s=1 n=2, rule with it 2
  labelled saddles 12, reactants 6; counted L=2, rule L=2
H + H2O2: reactants s=2 n=2; directed saddle s=1 n=2
  bare saddle s=1 n=2, rule with it 2
  labelled saddles 24, reactants 12; counted L=2, rule L=2
OH + H2O: reactants s=2 n=1; directed saddle s=1 n=2
  bare saddle s=2 n=2, rule with it 2
  labelled saddles 24, reactants 6; counted L=4, rule L=4
Model X + X2 on a LEPS surface
well depth 4.5 eV, Morse range 1.9 1/angstrom
bond length 0.75 angstrom, Sato parameter 0.15
atomic mass 1.0 u
saddle bond length 0.9390 angstrom, barrier 0.3441 eV
saddle bends 848.2, 848.2 cm^-1
saddle symmetric stretch 2036.4 cm^-1
saddle imaginary frequency 1829.5 i cm^-1
X2 frequency 4203.6 cm^-1
T=300 K: full flux / one-saddle rate = 1.8928
T=100 K: full flux / one-saddle rate = 1.9612
T=50 K: full flux / one-saddle rate = 1.9802
T=25 K: full flux / one-saddle rate = 1.9900
linear extrapolation to T=0: 1.9998
At 300 K: kT/h = 6.2510e+12 s^-1
translational ratio 1.8813e-30 m^3
rotational ratio 6.2698, vibrational ratio 0.1247
Boltzmann factor 1.6556e-06
one-saddle rate constant 1.5226e-17 cm^3/s
times L=2: 3.0453e-17 cm^3/s
full flux integral: 2.8820e-17 cm^3/s
tests ok
```
